# Inverse-thickness law for antiparallel conductance in symmetry-filtered tunnel junctions: a program that tests the result

```python
"""Symmetry-filtered tunnelling: test of G_AP/G_P -> C/d, C = 2 beta/(S0 A).

d: distance between the last layers of the leads; k: transverse momentum.
A: coefficient of k^2 d in the decay exponent 2 kappa(k) d.
S0: majority interface strength at k=0; beta k^2: minority strength.
The model has an s-like barrier, s-like majority leads and a p_x,p_y
minority doublet. Energies are in eV (Fermi level = 0), lengths in nm.
"""
import numpy as np
from scipy import constants as const

a, c = 0.30, 0.20                  # in-plane period, layer spacing
mass, phi = 0.40, 1.0              # barrier mass / m_e, barrier height
h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
tz, tpar = h2m / (mass * c**2), h2m / (mass * a**2)
# lead bands: centre at k=0, in-plane hopping, hopping along the normal
BANDS = {"s": (-1.5, 0.4, 2.0), "p": (0.3, -0.2, 1.0)}
Vs, v, w_broken = 1.5, 0.30, 0.10  # interface couplings
q0 = np.arccosh(1 + phi / (2 * tz))
kappa0 = q0 / c


def inplane(kx, ky):
    return 2 * (2 - np.cos(kx * a) - np.cos(ky * a))


def p_coupling(k):
    """Bloch sum over the two neighbours facing opposite p lobes."""
    return sum(sign * v * np.exp(1j * sign * k * a) for sign in (1, -1))


def coupling_squared(orbital, kx, ky):
    if orbital == "s":
        return Vs**2 + 0 * kx
    if orbital == "d":
        return (2 * v * (np.cos(kx * a) - np.cos(ky * a)))**2
    shift = w_broken if orbital == "broken" else 0.0
    return abs(p_coupling(kx) + shift)**2 + abs(p_coupling(ky))**2


def lead_offset(orbital, kx, ky, energy):
    centre, hop_par, hop = BANDS["s" if orbital == "s" else "p"]
    return energy - centre - hop_par * inplane(kx, ky), hop


def self_energy(orbital, kx, ky, energy=0.0):
    x, hop = lead_offset(orbital, kx, ky, energy)
    surface = (x - 1j * np.sqrt(4 * hop**2 - x**2)) / (2 * hop**2)
    return coupling_squared(orbital, kx, ky) * surface


def decay(kx, ky, energy=0.0):
    return np.arccosh(1 + (phi - energy + tpar * inplane(kx, ky)) / (2 * tz))


def scaled_transmission(left, right, n, kx, ky, energy=0.0):
    """Exact transmission times exp(2 n q0), for n-1 barrier layers."""
    q = decay(kx, ky, energy)
    sl = self_energy(left, kx, ky, energy) / tz
    sr = self_energy(right, kx, ky, energy) / tz
    det = (1 - np.exp(-2 * n * q)
           + (sl + sr) * np.exp(-q) * (1 - np.exp(-2 * (n - 1) * q))
           + sl * sr * np.exp(-2 * q) * (1 - np.exp(-2 * (n - 2) * q)))
    return (16 * np.sinh(q)**2 * sl.imag * sr.imag
            * np.exp(-2 * n * (q - q0)) / abs(det)**2)


def zone(points):
    k = (np.arange(points) - points // 2) * 2 * np.pi / (a * points)
    return np.meshgrid(k, k, indexing="ij")


def conductances(n, minority="p", energy=0.0, points=200):
    """Zone averages of scaled transmission, summed over spin: P, AP."""
    kx, ky = zone(points)
    ss, mm, sm = [np.mean(scaled_transmission(l, r, n, kx, ky, energy))
                  for l, r in (("s", "s"), (minority, minority),
                               ("s", minority))]
    return ss + mm, 2 * sm


def ratio(n, minority="p"):
    parallel, antiparallel = conductances(n, minority)
    return antiparallel / parallel


def interface_strength(orbital, kx, ky):
    q, s = decay(kx, ky), self_energy(orbital, kx, ky) / tz
    return -4 * np.sinh(q) * s.imag / abs(1 + s * np.exp(-q))**2


# ---- wave matching with explicit p_x and p_y leads tests the chain formula
def matched_waves(layers, kx, ky):
    xs, ts = lead_offset("s", kx, ky, 0.0)
    xp, tp = lead_offset("p", kx, ky, 0.0)
    ks, kp = np.arccos(-xs / (2 * ts)), np.arccos(-xp / (2 * tp))
    size = layers + 3              # reflected wave, barrier, two p waves
    m, rhs = np.zeros((size, size), complex), np.zeros(size, complex)
    m[0, 0], m[0, 1] = xs + ts * np.exp(1j * ks), -Vs
    rhs[0] = -(xs + ts * np.exp(-1j * ks))
    for j in range(1, layers + 1):
        m[j, j] = -(2 * tz + phi + tpar * inplane(kx, ky))
        if j > 1:
            m[j, j - 1] = tz
        if j < layers:
            m[j, j + 1] = tz
    m[1, 0], rhs[1] = -Vs, Vs
    for row, k in ((layers + 1, kx), (layers + 2, ky)):
        m[row, row] = xp + tp * np.exp(1j * kp)
        m[row, layers] = -np.conj(p_coupling(k))
        m[layers, row] = -p_coupling(k)
    wave = np.linalg.solve(m, rhs)
    trans = np.sum(abs(wave[-2:])**2) * tp * np.sin(kp) / (ts * np.sin(ks))
    return trans, abs(wave[0])**2


for kx, ky in ((1.3, 0.7), (3.0, -2.0)):
    trans, refl = matched_waves(4, kx, ky)
    formula = scaled_transmission("s", "p", 5, kx, ky) * np.exp(-10 * q0)
    assert abs(trans / formula - 1) < 1e-9
    assert abs(trans + refl - 1) < 1e-10
assert matched_waves(4, 0.0, 0.0)[0] < 1e-25
quad_growth = matched_waves(4, 0.02, 0.01)[0] / matched_waves(4, 0.01, 0.005)[0]
assert abs(quad_growth - 4) < 0.01

# ---- thick-barrier factorization
exact = scaled_transmission("s", "p", 20, 1.0, 0.5)
factored = (interface_strength("s", 1.0, 0.5) * interface_strength("p", 1.0, 0.5)
            * np.exp(-40 * (decay(1.0, 0.5) - q0)))
assert abs(exact / factored - 1) < 1e-8

# ---- Gaussian moments and the anisotropic trace formula, by quadrature
g = np.linspace(-12, 12, 601)
gx, gy = np.meshgrid(g, g, indexing="ij")
M = np.array([[0.40, 0.10], [0.10, 0.25]])
B = np.array([[0.70, -0.20], [-0.20, 0.30]])


def form(matrix):
    return matrix[0, 0]*gx**2 + 2*matrix[0, 1]*gx*gy + matrix[1, 1]*gy**2


weight = np.exp(-2.0 * form(M))
average = np.sum(form(B) * weight) / np.sum(weight)
assert abs(average / (np.trace(B @ np.linalg.inv(M)) / 4) - 1) < 1e-8
weight = np.exp(-0.6 * (gx**2 + gy**2))
for power, factorial in ((1, 1), (2, 2), (3, 6)):
    average = np.sum((gx**2 + gy**2)**power * weight) / np.sum(weight)
    assert abs(average / (factorial / 0.6**power) - 1) < 1e-8

# ---- closed coefficients of the thickness law
A = tpar * a**2 / (tz * c * np.sinh(q0))
es, _, ts = BANDS["s"]
ep, _, tp = BANDS["p"]
sigma = Vs**2 * (-es - 1j * np.sqrt(4 * ts**2 - es**2)) / (2 * ts**2 * tz)
S0 = -4 * np.sinh(q0) * sigma.imag / abs(1 + sigma * np.exp(-q0))**2
beta = (2 * np.sinh(q0) * 4 * v**2 * a**2
        * np.sqrt(4 * tp**2 - ep**2) / (tp**2 * tz))
C = 2 * beta / (S0 * A)

# next-order coefficients from angular averages at small k
ksmall = 0.1
angle = np.arange(16) * 2 * np.pi / 16
kx, ky = ksmall * np.cos(angle), ksmall * np.sin(angle)
Ss, Sp = interface_strength("s", kx, ky), interface_strength("p", kx, ky)
p2 = np.mean(Ss**2 / S0**2 - 1) / ksmall**2
m2 = np.mean(Ss * Sp / (S0 * beta * ksmall**2) - 1) / ksmall**2
Q = np.mean(2 * (decay(kx, ky) - q0) / c - A * ksmall**2) / ksmall**4
d1 = (2 * m2 - p2 - 4 * Q / A) / A

# ---- full zone integrals at 40 and 80 nm, extrapolated in 1/d
n1, n2 = 200, 400
f1, f2 = n1 * c * ratio(n1), n2 * c * ratio(n2)
C_num = 2 * f2 - f1
assert abs(C_num / C - 1) < 1e-3
g1, g2 = n1 * c * (f1 / C - 1), n2 * c * (f2 / C - 1)
d1_num = 2 * g2 - g1
assert abs(d1_num - d1) < 0.02 * abs(d1) + 0.002

# ---- counterexamples: quadratic amplitude, and broken mirror symmetry
slope_p = np.log(ratio(n2) / ratio(n1)) / np.log(2)
slope_d = np.log(ratio(n2, "d") / ratio(n1, "d")) / np.log(2)
assert abs(slope_p + 1) < 0.05 and abs(slope_d + 2) < 0.08
rb = interface_strength("broken", 0.0, 0.0) / S0
plateau = 2 * rb / (1 + rb**2)
plateau_num = 2 * ratio(n2, "broken") - ratio(n1, "broken")
assert abs(plateau_num / plateau - 1) < 5e-3

# ---- magnetic misalignment, from an explicit spin rotation
delta = np.radians(10.0)
theta = np.pi - delta
U = np.array([[np.cos(theta/2), -np.sin(theta/2)],
              [np.sin(theta/2), np.cos(theta/2)]])
strength = np.diag([1.0, 0.07])
rotated = np.trace(strength @ U @ strength @ U.T)
gp, gap = 1 + 0.07**2, 2 * 0.07
assert abs(rotated - gap - np.sin(delta/2)**2 * (gp - gap)) < 1e-12


# ---- finite bias with a linearly tilted barrier, at zero temperature
def tilted_transmission(left, right, n, kx, ky, energy, bias):
    sl = self_energy(left, kx, ky, energy - bias / 2) / tz
    sr = self_energy(right, kx, ky, energy + bias / 2) / tz
    before, det = 0.0, 1.0
    for j in range(1, n):
        diagonal = 2 + (phi + bias * (0.5 - j / n) - energy
                        + tpar * inplane(kx, ky)) / tz
        diagonal = diagonal + (sl if j == 1 else 0) + (sr if j == n-1 else 0)
        before, det = det, diagonal * det - before
    return 4 * sl.imag * sr.imag / abs(det)**2


flat = tilted_transmission("s", "p", 10, 1.3, 0.7, 0.0, 0.0)
closed = scaled_transmission("s", "p", 10, 1.3, 0.7) * np.exp(-20 * q0)
assert abs(flat / closed - 1) < 1e-9


def biased_ratio(n, bias):
    kx, ky = zone(80)
    nodes, weights = np.polynomial.legendre.leggauss(8)
    current = {}
    for pair in (("s", "s"), ("p", "p"), ("s", "p"), ("p", "s")):
        current[pair] = sum(wt * np.mean(tilted_transmission(
            *pair, n, kx, ky, bias * x / 2, bias))
            for x, wt in zip(nodes, weights))
    return ((current["s", "p"] + current["p", "s"])
            / (current["s", "s"] + current["p", "p"]))


# ---- thermal average over the Fermi window
n_use, temperature = 10, 300.0
d_use = n_use * c
kT = const.k * temperature / const.e
window = np.linspace(-14, 14, 57)
thermal = np.zeros(2)
for x in window:
    thermal += (np.array(conductances(n_use, energy=x * kT, points=80))
                / (4 * np.cosh(x / 2)**2) * (window[1] - window[0]))
cold = np.array(conductances(n_use))
r_use = cold[1] / cold[0]
r_hot = thermal[1] / thermal[0]
quantum = const.e**2 / const.h
g_area = quantum * cold * np.exp(-2 * n_use * q0) / (a * 1e-3)**2

# ---- rough sizes of other neglected effects
kappa_doublet = 6.0                # assumed decay of the doublet in 1/nm
direct = (4 * kappa_doublet / kappa0
          * np.exp(-2 * (kappa_doublet - kappa0) * d_use))
scatter = 0.05                     # assumed share scattered to random k
# The zone mean below takes sinh q at every k, which overestimates the floor.
# Scattered electrons tunnel near k=0, so sinh q0 applies: the floor is then
# about 0.041, and C/d meets it near 6.4 nm.
floor_scatter = 2 * scatter * np.mean(interface_strength("p", *zone(200))) / S0
floor_angle = np.sin(delta / 2)**2

print(f"in-plane period a = {a:.2f} nm, layer spacing c = {c:.2f} nm")
print(f"barrier height = {phi:.2f} eV, mass = {mass:.2f} m_e")
print(f"barrier hopping: normal {tz:.4f} eV, in-plane {tpar:.4f} eV")
for name, (centre, hop_par, hop) in BANDS.items():
    print(f"{name} lead: centre {centre:.2f}, in-plane {hop_par:.2f}, "
          f"normal {hop:.2f} eV")
print(f"interface couplings: Vs = {Vs:.2f} eV, v = {v:.2f} eV")
print(f"q0 = {q0:.5f}, kappa0 = {kappa0:.4f} 1/nm")
print(f"A = {A:.5f} nm (continuum 1/kappa0 = {1/kappa0:.5f} nm)")
print(f"S0 = {S0:.5f}, beta = {beta:.6f} nm^2")
print(f"C from formula = {C:.6f} nm")
print(f"C from zone integrals = {C_num:.6f} nm")
print(f"p = {p2:.5f} nm^2, m = {m2:.5f} nm^2, Q = {Q:.6f} nm^3")
print(f"d1 from formula = {d1:.5f} nm, from integrals = {d1_num:.5f} nm")
print("d (nm) | C/d | with d1 | full ratio | TMR (%)")
for n in (5, 8, 10, 15, 20, 50, 200):
    d, r = n * c, ratio(n)
    print(f"{d:5.1f} | {C/d:.5f} | {C/d*(1+d1/d):.5f} | {r:.5f} | "
          f"{100*(1/r-1):.1f}")
print(f"log slope 40 to 80 nm: p doublet {slope_p:.4f}, d state {slope_d:.4f}")
print(f"example thickness = {d_use:.2f} nm, barrier layers = {n_use-1}")
print(f"rms k (leading) = {1/np.sqrt(A*d_use):.4f} 1/nm")
print(f"zone edge pi/a = {np.pi/a:.4f} 1/nm")
print(f"RA parallel = {1/g_area[0]:.4e} ohm um^2")
print(f"RA antiparallel = {1/g_area[1]:.4e} ohm um^2")
print(f"ratio at 0 K = {r_use:.5f}, at {temperature:.0f} K = {r_hot:.5f}")
print(f"G_P at {temperature:.0f} K / G_P at 0 K = {thermal[0]/cold[0]:.4f}")
for bias in (0.1, 0.3):
    print(f"bias {bias:.1f} V: current ratio {biased_ratio(n_use, bias):.5f}, "
          f"field {bias/d_use*10:.2f} MV/cm")
print(f"assumed doublet decay = {kappa_doublet:.1f} 1/nm")
print(f"direct doublet addition to ratio (rough) = {direct:.2e}")
print(f"assumed k-scattered share = {100*scatter:.1f} %")
print(f"k-scattering floor (overestimate) = {floor_scatter:.5f}")
print(f"thickness where C/d meets this overestimate = {C/floor_scatter:.2f} nm")
print(f"mirror-breaking coupling = {w_broken:.2f} eV")
print(f"its plateau: formula {plateau:.6f}, integrals {plateau_num:.6f}")
print(f"misalignment = {np.degrees(delta):.1f} deg, floor {floor_angle:.6f}")
print(f"thickness where C/d meets it = {C/floor_angle:.2f} nm")
print("every check passed")
```

It prints:

```
in-plane period a = 0.30 nm, layer spacing c = 0.20 nm
barrier height = 1.00 eV, mass = 0.40 m_e
barrier hopping: normal 2.3812 eV, in-plane 1.0583 eV
s lead: centre -1.50, in-plane 0.40, normal 2.00 eV
p lead: centre 0.30, in-plane -0.20, normal 1.00 eV
interface couplings: Vs = 1.50 eV, v = 0.30 eV
q0 = 0.63720, kappa0 = 3.1860 1/nm
A = 0.29360 nm (continuum 1/kappa0 = 0.31387 nm)
S0 = 0.95488, beta = 0.036655 nm^2
C from formula = 0.261497 nm
C from zone integrals = 0.261479 nm
p = 0.13404 nm^2, m = 0.10019 nm^2, Q = -0.009303 nm^3
d1 from formula = 0.65759 nm, from integrals = 0.65799 nm
d (nm) | C/d | with d1 | full ratio | TMR (%)
  1.0 | 0.26150 | 0.43346 | 0.40402 | 147.5
  1.6 | 0.16344 | 0.23061 | 0.23576 | 324.2
  2.0 | 0.13075 | 0.17374 | 0.17785 | 462.3
  3.0 | 0.08717 | 0.10627 | 0.10791 | 826.7
  4.0 | 0.06537 | 0.07612 | 0.07688 | 1200.7
 10.0 | 0.02615 | 0.02787 | 0.02792 | 3481.1
 40.0 | 0.00654 | 0.00664 | 0.00665 | 14947.0
log slope 40 to 80 nm: p doublet -1.0119, d state -2.0317
example thickness = 2.00 nm, barrier layers = 9
rms k (leading) = 1.3050 1/nm
zone edge pi/a = 10.4720 1/nm
RA parallel = 4.7933e+04 ohm um^2
RA antiparallel = 2.6952e+05 ohm um^2
ratio at 0 K = 0.17785, at 300 K = 0.17766
G_P at 300 K / G_P at 0 K = 1.0204
bias 0.1 V: current ratio 0.17776, field 0.50 MV/cm
bias 0.3 V: current ratio 0.17701, field 1.50 MV/cm
assumed doublet decay = 6.0 1/nm
direct doublet addition to ratio (rough) = 9.74e-05
assumed k-scattered share = 5.0 %
k-scattering floor (overestimate) = 0.10622
thickness where C/d meets this overestimate = 2.46 nm
mirror-breaking coupling = 0.10 eV
its plateau: formula 0.023708, integrals 0.023655
misalignment = 10.0 deg, floor 0.007596
thickness where C/d meets it = 34.43 nm
every check passed
```
